# Why d-Electron Screening Lengthens Hot-Electron Lifetimes in Copper and Gold: a numerical check

```python
"""
Result under test: a hot electron at energy xi above the Fermi level of a
free-electron band, embedded in a polarizable background eps_b, decays at
    Gamma = xi^2 / (2 kF kTF^3 sqrt(eps_b)),   kTF^2 = 4 kF / pi,
for small xi and kTF << 2 kF sqrt(eps_b). Atomic units in all formulas.
kF: Fermi momentum; kTF: Thomas-Fermi screening momentum; q, w: momentum and
energy given up by the electron; Gamma: population decay rate (1/lifetime).
The full rate uses the dynamical Lindhard function in the on-shell GW rate.
"""
import numpy as np
from scipy.constants import physical_constants as pc
from scipy.integrate import quad
from scipy.optimize import brentq

HA = pc["Hartree energy in eV"][0]
BOHR = pc["Bohr radius"][0] * 1e10
FS = pc["atomic unit of time"][0] * 1e15


def gauss(a, b, n):
    x, w = np.polynomial.legendre.leggauss(n)
    return 0.5 * (b - a) * x + 0.5 * (a + b), 0.5 * (b - a) * w


def fermi_momentum(rs):
    return (9 * np.pi / 4) ** (1 / 3) / rs


def chi0(q, w, kf):
    """Retarded Lindhard response, both spins; w real or in upper half plane."""
    def psi(z):
        return z / 2 + (1 - z * z) / 4 * np.log((z + 1) / (z - 1))
    centre = w / (q * kf) + 1e-12j
    half = q / (2 * kf)
    return kf / np.pi**2 * (kf / q) * (psi(centre - half) - psi(centre + half))


def loss(q, w, kf, background):
    eps_b = background(w) if callable(background) else background
    return np.imag(-1 / (eps_b - 4 * np.pi / q**2 * chi0(q, w, kf)))


def full_rate(xi, kf, background, split=None):
    """Dynamical on-shell rate, integrated over energy and momentum loss."""
    p = np.sqrt(kf**2 + 2 * xi)
    limits = [0, xi] if split is None else [0, split, xi]
    total = 0.0
    for a, b in zip(limits[:-1], limits[1:]):
        for w, weight in zip(*gauss(a, b, 28)):
            root = np.sqrt(p * p - 2 * w)
            qmin, qmax = 2 * w / (p + root), p + root
            r1, r2 = np.sqrt(kf**2 - 2 * w), np.sqrt(kf**2 + 2 * w)
            edges = [2 * w / (kf + r1), 2 * w / (kf + r2), kf + r1, kf + r2]
            inner = sorted(e for e in edges if qmin < e < qmax)
            points = [qmin] + inner + [qmax]
            for lo, hi in zip(points[:-1], points[1:]):
                t, wt = gauss(np.log(lo), np.log(hi), 80)
                total += weight * np.sum(wt * loss(np.exp(t), w, kf, background))
    return 2 / (np.pi * p) * total


def rate_over_final_states(xi, kf, background):
    """Same rate as a sum over final momenta of the scattered electron."""
    p = np.sqrt(kf**2 + 2 * xi)
    t, wt = gauss(0, 1, 400)
    total = 0.0
    for pf, weight in zip(*gauss(kf, p, 60)):
        q = np.sqrt((p - pf) ** 2 + 4 * p * pf * t**2)
        w = (p * p - pf * pf) / 2
        integrand = 4 * np.pi / q**2 * loss(q, w, kf, background)
        total += weight * pf**2 * np.sum(wt * 4 * t * integrand)
    return 2 * 2 * np.pi / (2 * np.pi) ** 3 * total


def static_lindhard(x):
    return 0.5 + (1 - x * x) / (4 * x) * np.log((1 + x) / (1 - x))


def static_denominator(q, eps_b, kf):
    return eps_b * q * q + 4 * kf / np.pi * static_lindhard(q / (2 * kf))


def momentum_integral(eps_b, kf, upper=None):
    top = 2 * kf if upper is None else upper
    return quad(lambda q: static_denominator(q, eps_b, kf) ** -2, 0, top,
                epsabs=1e-11, epsrel=1e-9, limit=200)[0]


def static_rate(xi, eps_b, kf):
    return 2 * xi**2 / (np.pi * kf) * momentum_integral(eps_b, kf)


def limit_rate(xi, eps_b, kf):
    ktf = np.sqrt(4 * kf / np.pi)
    return xi**2 / (2 * kf * ktf**3 * np.sqrt(eps_b))


def median_momentum(eps_b, kf):
    half = momentum_integral(eps_b, kf) / 2
    return brentq(lambda u: momentum_integral(eps_b, kf, u) - half,
                  1e-4 * kf, 1.9 * kf)


rs, eps_b, xi_ev = 3.0, 6.0, 1.0
kf = fermi_momentum(rs)
ktf = np.sqrt(4 * kf / np.pi)
xi = xi_ev / HA

# Lindhard function against its defining integral at imaginary frequency
q, u = 0.8, 0.3
k, wk = gauss(0, kf, 60)
c, wc = gauss(-1, 1, 60)
d = q * k[:, None] * c[None, :] + q * q / 2
kernel = -2 * d / (d * d + u * u) * (k**2 * wk)[:, None] * wc[None, :]
chi_sum = kernel.sum() / (2 * np.pi**2)
chi_formula = chi0(q, 1j * u, kf)
assert abs(chi_sum - chi_formula) < 1e-7

# Grid count of electron-hole pairs with energy below w
q, w, n = 0.5, 0.05, 2400
kz = (np.arange(n) + 0.5) / n * 2 * kf - kf
s = (np.arange(n) + 0.5) / n * kf**2
filled = kz[:, None] ** 2 + s[None, :] < kf**2
empty = (kz[:, None] + q) ** 2 + s[None, :] > kf**2
cheap = (kz * q + q * q / 2 < w)[:, None]
cell = np.pi * (2 * kf / n) * (kf**2 / n)
pairs = 2 / (2 * np.pi) ** 3 * cell * np.sum(filled & empty & cheap)
pairs_formula = w**2 / (4 * np.pi**2 * q)
assert abs(pairs / pairs_formula - 1) < 0.01  # finite grid cells
assert abs(-chi0(q, w, kf).imag / (w / (2 * np.pi * q)) - 1) < 1e-6

# Two integration routes for the same dynamical rate
full_free = full_rate(xi, kf, 1.0)
full_back = full_rate(xi, kf, eps_b)
for e, value in ((1.0, full_free), (eps_b, full_back)):
    assert abs(rate_over_final_states(xi, kf, e) / value - 1) < 0.005

# Low-energy limit of the dynamical rate
deviation = {}
for e in (1.0, eps_b):
    for x_ev in (0.1, 0.01):
        x = x_ev / HA
        deviation[e, x_ev] = full_rate(x, kf, e) / static_rate(x, e, kf) - 1
    assert abs(deviation[e, 0.01]) < 0.01
assert abs(deviation[eps_b, 0.01]) < 0.2 * abs(deviation[eps_b, 0.1])

# Inverse-root law from the dynamical rate at high density
kf_dense = fermi_momentum(0.01)
x_dense = 1e-4 * kf_dense**2 / 2
dense = {e: full_rate(x_dense, kf_dense, e) for e in (1.0, 4.0, 9.0)}
for e, value in dense.items():
    assert abs(value / limit_rate(x_dense, e, kf_dense) - 1) < 0.01
    assert abs(value / dense[1.0] * np.sqrt(e) - 1) < 0.01

# The same law at ordinary density when the background is very large
large_ratio = static_rate(xi, 400.0, kf) / limit_rate(xi, 400.0, kf)
assert abs(large_ratio - 1) < 0.01

# Local exponent: derivative of the rate against the weighted average
exponent = {}
for e in (1.0, eps_b):
    step = 1.01
    slope = -np.log(momentum_integral(e * step, kf)
                    / momentum_integral(e / step, kf)) / (2 * np.log(step))
    top = quad(lambda y: 2 * e * y * y / static_denominator(y, e, kf) ** 3,
               0, 2 * kf, limit=200)[0]
    exponent[e] = top / momentum_integral(e, kf)
    assert abs(slope - exponent[e]) < 1e-3

# Interaction at long wavelength and range of momentum transfers
def interaction_ratio(momentum):
    bare = 4 * np.pi / momentum**2
    response = chi0(momentum, 0.0, kf).real
    return (1 - bare * response) / (eps_b - bare * response)


assert abs(interaction_ratio(1e-3) - 1) < 1e-3
median_free, median_back = median_momentum(1.0, kf), median_momentum(eps_b, kf)
assert abs(median_back / median_free * np.sqrt(eps_b) - 1) < 0.10

# Causal background that absorbs only between two energies
w1, w2 = 2.0 / HA, 20.0 / HA
strength = (eps_b - 1) * np.pi / (2 * np.log(w2 / w1))


def gapped(w):
    z2 = (w + 1e-12j) ** 2
    return 1 + strength / np.pi * np.log((w2**2 - z2) / (w1**2 - z2))


def gapped_lossless(w):
    return gapped(w).real


below = full_rate(xi, kf, gapped)
assert abs(below / full_back - 1) < 0.10
xi3 = 3.0 / HA
above = full_rate(xi3, kf, gapped, w1)
above_lossless = full_rate(xi3, kf, gapped_lossless, w1)
above_free = full_rate(xi3, kf, 1.0)
assert above > above_lossless

print(f"Model: r_s = {rs:.1f} (dimensionless), eps_b = {eps_b:.1f}, xi = {xi_ev:.1f} eV")
print(f"Fermi energy = {kf**2 / 2 * HA:.3f} eV")
print(f"kF = {kf / BOHR:.4f} 1/angstrom, kTF = {ktf / BOHR:.4f} 1/angstrom")
print(f"kTF/(2 kF sqrt(eps)): eps=1 {ktf/(2*kf):.3f}, eps=6 {ktf/(2*kf*eps_b**.5):.3f}")
print(f"Lindhard, defining integral / formula = {chi_sum / chi_formula.real:.8f}")
print(f"Pair count, grid / formula = {pairs / pairs_formula:.5f}")
print("Rates at xi = 1 eV, then lifetimes:")
for name, a, b in (
        ("limiting law", limit_rate(xi, 1, kf), limit_rate(xi, eps_b, kf)),
        ("static Lindhard", static_rate(xi, 1, kf), static_rate(xi, eps_b, kf)),
        ("full dynamical", full_free, full_back)):
    print(f"  {name}: eps=1 {a*HA:.5f} eV, eps=6 {b*HA:.5f} eV, ratio {b/a:.4f}")
    print(f"    lifetimes: eps=1 {FS/a:.2f} fs, eps=6 {FS/b:.2f} fs, ratio {a/b:.3f}")
print(f"1/sqrt(eps_b) = {eps_b**-0.5:.4f}; 1/eps_b^2 = {eps_b**-2:.4f}")
print(f"Local exponent n: eps=1 {exponent[1.0]:.4f}, eps=6 {exponent[eps_b]:.4f}")
print("Static interaction, eps=6 over eps=1:")
for q_inv_a in (0.01, 0.5, 1.0, 2.0):
    print(f"  q = {q_inv_a:.2f} 1/angstrom: {interaction_ratio(q_inv_a * BOHR):.4f}")
print(f"Half the static rate comes from q below: eps=1 {median_free/BOHR:.4f} 1/angstrom,")
print(f"  eps=6 {median_back/BOHR:.4f} 1/angstrom, ratio {median_back/median_free:.4f}")
print("Full dynamical rates against xi:")
for x_ev in (0.01, 0.1, 0.5, 1.0, 1.5):
    a, b = full_rate(x_ev / HA, kf, 1.0), full_rate(x_ev / HA, kf, eps_b)
    assert b < a
    print(f"  xi={x_ev:.2f} eV: eps=1 {a*HA:.4e} eV, eps=6 {b*HA:.4e} eV, ratio {b/a:.4f}")
print("Full dynamical / static Lindhard rate, minus 1:")
for e in (1.0, eps_b):
    print(f"  eps={e:.0f}: xi=0.1 eV {deviation[e, 0.1]:.5f}, 0.01 eV {deviation[e, 0.01]:.5f}")
print("High density, r_s = 0.01, xi = 0.0001 Fermi energies:")
for e in (4.0, 9.0):
    print(f"  full rate ratio eps={e:.0f} to eps=1: {dense[e]/dense[1.0]:.5f}")
print(f"Static / limiting rate at r_s = 3, eps_b = 400: {large_ratio:.5f}")
print(f"Gapped background: absorbs {w1*HA:.1f} to {w2*HA:.1f} eV, Im eps = {strength:.4f}")
print(f"  real eps at 0 eV {gapped(0.0).real:.4f}, at 1 eV {gapped(xi).real:.4f}")
print(f"  xi=1 eV: rate {below*HA:.5f} eV, over constant eps_b {below/full_back:.4f}")
print(f"  xi=3 eV: with absorption {above*HA:.5f} eV, without {above_lossless*HA:.5f} eV")
print(f"  xi=3 eV: free-electron rate {above_free*HA:.5f} eV")
print(f"  xi=3 eV: with/without absorption {above/above_lossless:.4f}")
print("all good")
```

It prints:

```
Model: r_s = 3.0 (dimensionless), eps_b = 6.0, xi = 1.0 eV
Fermi energy = 5.568 eV
kF = 1.2089 1/angstrom, kTF = 1.7055 1/angstrom
kTF/(2 kF sqrt(eps)): eps=1 0.705, eps=6 0.288
Lindhard, defining integral / formula = 1.00000000
Pair count, grid / formula = 1.00375
Rates at xi = 1 eV, then lifetimes:
  limiting law: eps=1 0.03907 eV, eps=6 0.01595 eV, ratio 0.4082
    lifetimes: eps=1 16.85 fs, eps=6 41.26 fs, ratio 2.449
  static Lindhard: eps=1 0.03838 eV, eps=6 0.01603 eV, ratio 0.4177
    lifetimes: eps=1 17.15 fs, eps=6 41.06 fs, ratio 2.394
  full dynamical: eps=1 0.03260 eV, eps=6 0.01227 eV, ratio 0.3765
    lifetimes: eps=1 20.19 fs, eps=6 53.63 fs, ratio 2.656
1/sqrt(eps_b) = 0.4082; 1/eps_b^2 = 0.0278
Local exponent n: eps=1 0.4560, eps=6 0.5011
Static interaction, eps=6 over eps=1:
  q = 0.01 1/angstrom: 0.9998
  q = 0.50 1/angstrom: 0.7138
  q = 1.00 1/angstrom: 0.4277
  q = 2.00 1/angstrom: 0.2340
Half the static rate comes from q below: eps=1 0.7210 1/angstrom,
  eps=6 0.3082 1/angstrom, ratio 0.4275
Full dynamical rates against xi:
  xi=0.01 eV: eps=1 3.8314e-06 eV, eps=6 1.5983e-06 eV, ratio 0.4172
  xi=0.10 eV: eps=1 3.7722e-04 eV, eps=6 1.5573e-04 eV, ratio 0.4128
  xi=0.50 eV: eps=1 8.8203e-03 eV, eps=6 3.4864e-03 eV, ratio 0.3953
  xi=1.00 eV: eps=1 3.2603e-02 eV, eps=6 1.2274e-02 eV, ratio 0.3765
  xi=1.50 eV: eps=1 6.8106e-02 eV, eps=6 2.4552e-02 eV, ratio 0.3605
Full dynamical / static Lindhard rate, minus 1:
  eps=1: xi=0.1 eV -0.01714, 0.01 eV -0.00174
  eps=6: xi=0.1 eV -0.02847, 0.01 eV -0.00291
High density, r_s = 0.01, xi = 0.0001 Fermi energies:
  full rate ratio eps=4 to eps=1: 0.49951
  full rate ratio eps=9 to eps=1: 0.33273
Static / limiting rate at r_s = 3, eps_b = 400: 1.00019
Gapped background: absorbs 2.0 to 20.0 eV, Im eps = 3.4109
  real eps at 0 eV 6.0000, at 1 eV 6.3096
  xi=1 eV: rate 0.01210 eV, over constant eps_b 0.9861
  xi=3 eV: with absorption 0.11129 eV, without 0.06680 eV
  xi=3 eV: free-electron rate 0.22360 eV
  xi=3 eV: with/without absorption 1.6662
all good
```
